# Reconstructing a Variational Energy from 2r+1 Equally Spaced Gate Angles

## 1. One qubit and three energies

Take a qubit in the state $|\phi\rangle=\alpha|0\rangle+\beta|1\rangle$ and apply a gate that multiplies $|0\rangle$ by $e^{-i\theta/2}$ and $|1\rangle$ by $e^{i\theta/2}$. For a fixed Hermitian $H$ the energy is

$$E(\theta)=|\alpha|^2H_{00}+|\beta|^2H_{11}+2\,\mathrm{Re}\left(\alpha^*\beta H_{01}e^{i\theta}\right).$$

The two phases add in the cross term, because the bra carries the complex conjugate of the first one. Hence

$$E(\theta)=a+b\cos\theta+c\sin\theta$$

with three real unknowns. Measure $E_0,E_1,E_2$ at $0,\,2\pi/3,\,4\pi/3$:

$$E_0=a+b,\qquad E_{1,2}=a-\frac b2\pm\frac{\sqrt3}{2}c.$$

Adding all three gives $a=(E_0+E_1+E_2)/3$. Then $b=E_0-a=(2E_0-E_1-E_2)/3$, and the difference of the last two gives $c=(E_1-E_2)/\sqrt3$. The whole curve is known. Its minimum is $a-\sqrt{b^2+c^2}$, reached where $(\cos\theta,\sin\theta)$ points opposite to $(b,c)$.

Two equally spaced angles, $0$ and $\pi$, would not do: $\sin\theta$ vanishes at both, so $c$ is invisible.

## 2. The general energy

Let

$$E(\theta)=\langle\phi|U^\dagger(\theta)HU(\theta)|\phi\rangle,\qquad U(\theta)=e^{-i\theta G},$$

with $G$ Hermitian. The state $\phi$ contains all earlier gates. A later fixed gate $W$ is absorbed by replacing $H$ with $W^\dagger HW$. Neither $\phi$ nor $H$ may depend on $\theta$.

Split $|\phi\rangle=\sum_\lambda|\phi_\lambda\rangle$ into eigencomponents, $G|\phi_\lambda\rangle=\lambda|\phi_\lambda\rangle$. The ket acquires $e^{-i\theta\lambda'}$ and the bra $e^{i\theta\lambda}$, so

$$E(\theta)=\sum_{\lambda,\lambda'}e^{i\theta(\lambda-\lambda')}\langle\phi_\lambda|H|\phi_{\lambda'}\rangle .$$

Assume that all eigenvalue differences are integers of magnitude at most $r$. Collecting equal differences gives

$$E(\theta)=\sum_{m=-r}^{r}c_me^{im\theta},\qquad c_m=\sum_{\lambda-\lambda'=m}\langle\phi_\lambda|H|\phi_{\lambda'}\rangle. \tag{1}$$

Exchanging $\lambda$ and $\lambda'$ shows that $c_{-m}=c_m^*$. There is one real number $c_0$ and there are $r$ complex ones: $2r+1$ real unknowns.

The frequencies are differences of eigenvalues, not eigenvalues. The qubit had eigenvalues $\pm1/2$ but $r=1$.

If one angle drives two gates, with a fixed gate $W$ between them, the ket contains phases $e^{-i\theta(\lambda'+\mu')}$, where $\lambda'$ and $\mu'$ belong to the two generators. The energy then has frequencies $(\lambda-\lambda')+(\mu-\mu')$, bounded by $r_1+r_2$. Without further knowledge of the circuit, the sum must be used as $r$.

## 3. Recovery from the samples

Put $N=2r+1$ and $\theta_k=\theta_0+2\pi k/N$, $k=0,\ldots,N-1$. For an integer $q$,

$$\sum_{k=0}^{N-1}e^{iq\theta_k}=e^{iq\theta_0}\sum_{k=0}^{N-1}\left(e^{2\pi iq/N}\right)^k.$$

If $q$ is not a multiple of $N$, the geometric sum is $(e^{2\pi iq}-1)/(e^{2\pi iq/N}-1)=0$. If $q=0$, it is $N$. Two frequencies in (1) differ by at most $2r<N$, so their difference is a multiple of $N$ only when they are equal. Multiplying (1) by $e^{-in\theta_k}$ and summing over $k$ therefore isolates one coefficient:

$$c_n=\frac1N\sum_{k=0}^{N-1}E(\theta_k)e^{-in\theta_k}. \tag{2}$$

Thus $2r+1$ equally spaced energies determine every coefficient, and with them the energy at every angle. Inserting (2) into (1) gives the curve directly,

$$E(\theta)=\sum_{k=0}^{N-1}E(\theta_k)D(\theta-\theta_k),\qquad D(x)=\frac1N\sum_{m=-r}^{r}e^{imx}. \tag{3}$$

The sum in $D$ is again geometric:

$$D(x)=\frac{e^{-irx}}N\,\frac{e^{iNx}-1}{e^{ix}-1}
=\frac{e^{i(-r+N/2-1/2)x}}N\,\frac{\sin(Nx/2)}{\sin(x/2)}=\frac{\sin(Nx/2)}{N\sin(x/2)},$$

since the exponent vanishes for $N=2r+1$. At $x=0$ the value is $D=1$.

**Slope at a node.** Differentiate (3) at $\theta_0$. Since $D$ is even, $D'(0)=0$. For $k\ne0$ set $x=-2\pi k/N$. There $\sin(Nx/2)=0$, so only the derivative of the numerator survives:

$$D'(x)=\frac{\cos(Nx/2)}{2\sin(x/2)}=\frac{(-1)^k}{-2\sin(\pi k/N)}.$$

Thus

$$E'(\theta_0)=\sum_{k=1}^{2r}\frac{(-1)^{k+1}E(\theta_k)}{2\sin(\pi k/N)}. \tag{4}$$

## 4. Are fewer energies enough?

For any $2r$ angles $t_j$, consider

$$f(\theta)=\prod_{j=1}^{2r}\sin\frac{\theta-t_j}{2}.$$

Each factor contains $e^{\pm i\theta/2}$, so the product contains integer frequencies from $-r$ to $r$. It is real, not identically zero, and vanishes at every $t_j$.

It is also a possible energy. Write $f=\sum_md_me^{im\theta}$, take $G=\mathrm{diag}(0,1,\ldots,r)$, let all components of $\phi$ be $1/\sqrt{r+1}$, and choose

$$H_{jk}=\frac{r+1}{r+1-|j-k|}\,d_{j-k}.$$

This matrix is Hermitian because $d_{-m}=d_m^*$. There are $r+1-|m|$ index pairs with $j-k=m$, and the two amplitudes supply $1/(r+1)$, so the coefficient of $e^{im\theta}$ is $d_m$. The data at the $t_j$ cannot distinguish this Hamiltonian from $H=0$. Without further knowledge, $2r$ energies are therefore insufficient, wherever they are taken.

Equal spacing is not needed for uniqueness. If two energies of degree $r$ agree at $2r+1$ distinct angles within one period, their difference times $z^r$, with $z=e^{i\theta}$, is a polynomial of degree at most $2r$ with $2r+1$ zeros, hence zero. Equal spacing matters for noise: Section 6 derives the error for equally spaced angles, and Section 8 compares it with that of crowded ones.

**A case with extra knowledge.** Let a pair gate act on a reference $|A\rangle$ as $|A\rangle\to\cos\theta|A\rangle+\sin\theta|B\rangle$. Its generator has eigenvalues $0,\pm1$, so $r=2$ in general. This starting state has no component with eigenvalue zero, however, and

$$E=\frac{H_{AA}+H_{BB}}2+\frac{H_{AA}-H_{BB}}2\cos2\theta+\mathrm{Re}H_{AB}\sin2\theta .$$

Three energies at $0,\pi/3,2\pi/3$ suffice: in the variable $2\theta$ this is the qubit problem.

## 5. The minimum along one angle

With $z=e^{i\theta}$, differentiation of (1) gives $E'=i\sum_mmc_mz^m$. Multiplying by $z^r/i$, stationary angles are the roots on the unit circle of

$$P(z)=\sum_{m=-r}^{r}mc_mz^{m+r}. \tag{5}$$

Unless $E$ is constant, there are at most $2r$ of them. A continuous periodic function attains its minimum, and there $E'=0$; comparing the energies at these roots finds the global minimum along this angle. Since minima and maxima alternate, there are at most $r$ local minima per period.

For several angles, one can reconstruct the energy along one coordinate, move to its minimum, and proceed to the next. With exact data the energy cannot rise, because the old angle remains a candidate. If its energy is already known, taking it as $\theta_0$ leaves $2r$ new evaluations. This procedure does not guarantee the global minimum over all angles together.

## 6. Noise and a wrong r

Suppose the sampled energies have independent errors of zero mean and equal standard deviation $\sigma$. The reconstructed energy has variance $\sigma^2\sum_kD(\theta-\theta_k)^2$. Since $D$ is real, write its square as $D D^*$:

$$\sum_kD(\theta-\theta_k)^2=\frac1{N^2}\sum_{m,n}e^{i(m-n)\theta}\sum_ke^{-i(m-n)\theta_k}=\frac1{N^2}\,N\,N=1.$$

The last sum over $k$ keeps the $N$ terms with $m=n$. The error is thus $\sigma$ at every angle, between the nodes as well as on them. Differentiation inserts a factor $mn$, so

$$\sum_kD'(\theta-\theta_k)^2=\frac1N\sum_{m=-r}^{r}m^2=\frac{2}{2r+1}\,\frac{r(r+1)(2r+1)}6=\frac{r(r+1)}3. \tag{6}$$

The slope error is $\sigma\sqrt{r(r+1)/3}$.

If $r$ is set too low, the missing frequency is not filtered out but mistaken for a lower one. Let the true degree be 4 while seven nodes with $\theta_0=0$ are used. At these nodes $e^{4i\theta_k}=e^{-3i\theta_k}$, because the exponents differ by $7i\theta_k=2\pi ik$. The error is

$$E-E_{\rm rec}=2\,\mathrm{Re}\left[c_4\left(e^{4i\theta}-e^{-3i\theta}\right)\right],\qquad |E-E_{\rm rec}|\le4|c_4|. \tag{7}$$

It vanishes at all seven nodes, so the samples themselves give no warning. An additional energy between the nodes can reveal it.

## 7. Formaldehyde: an orbital rotation with r = 4

**Model.** Planar H$_2$CO has chosen round lengths C–O 1.20 Å and C–H 1.10 Å, and an H–C–H angle of 120°. Restricted Hartree–Fock (RHF) orbitals in the STO-3G basis define an active space of six electrons in five orbitals: three in-plane orbitals of $b_2$ symmetry, numbered by increasing energy, and the out-of-plane $\pi$ and $\pi^*$. The other five occupied orbitals stay doubly filled. Three electrons of each spin in five orbitals give $10\times10=100$ determinants. Orbital signs are fixed by a positive oxygen $2p$ coefficient, in-plane for $b_2$ and out-of-plane for $\pi,\pi^*$; reversing one sign can reverse a gate angle.

Three gates act in turn on the RHF determinant:

1. $e^{\eta(P-P^\dagger)}$, where $P$ moves both $\pi$ electrons to $\pi^*$, with $\eta=-0.20$ rad;
2. a rotation of the first $b_2$ orbital towards the third, by 0.50 rad;
3. a rotation of the second $b_2$ orbital, $a$, towards the third, $b$, by the scanned angle $\theta$.

The third gate is $e^{\theta T}$ with $T=\sum_\sigma(a^\dagger_{b\sigma}a_{a\sigma}-a^\dagger_{a\sigma}a_{b\sigma})$, so $G=iT$. For one spin, $G$ has eigenvalues $\pm1$ if the two orbitals share one electron, and 0 if they hold none or two. Adding the spins gives $-2,\ldots,2$. The largest difference is 4, and nine energies are required.

**Samples.** At $\theta_k=2\pi k/9$ the energies are:

| $k$ | $E_k$ (Ha) | $k$ | $E_k$ (Ha) |
|---|---|---|---|
| 0 | −111.881693 | 5 | −111.696999 |
| 1 | −111.355445 | 6 | −110.966150 |
| 2 | −110.221271 | 7 | −110.784929 |
| 3 | −110.378993 | 8 | −111.406061 |
| 4 | −111.641912 | | |

These digits serve the arithmetic within the model; they do not express accuracy for the real molecule. The average is $c_0=-111.148162$ Ha. Equation (2) also gives, in mHa,

$$\begin{aligned}c_1&=-40.192-123.885i, & c_2&=-366.765+33.475i,\\ c_3&=36.275+44.067i, & c_4&=3.917-12.138i.\end{aligned}$$

The second harmonic is the largest, but the fourth is not negligible. On a grid of 721 angles the nine-point curve agrees with directly computed energies to $2.5\times10^{-12}$ Ha. A separate calculation rotates the one- and two-electron integrals instead of the state; at twelve random angles it agrees to $2.0\times10^{-13}$ Ha.

**Slope.** In (4), nodes $k$ and $9-k$ have equal sines and opposite signs, so they combine:

$$\begin{aligned}E'(0)&=\frac{E_1-E_8}{2\sin20^\circ}-\frac{E_2-E_7}{2\sin40^\circ}+\frac{E_3-E_6}{2\sin60^\circ}-\frac{E_4-E_5}{2\sin80^\circ}\\
&=0.07400-0.43845+0.33900-0.02797\\
&\simeq-0.0534\ \text{Ha/rad}.\end{aligned}$$

A direct evaluation of $2\langle\phi|HT|\phi\rangle$, valid here because all quantities are real, gives the same $-53.425$ mHa/rad. The energy falls towards positive $\theta$.

**Minimum.** Equation (5) has four roots on the unit circle, hence two minima and two maxima. The lower minimum is at $\theta=0.02375$ rad, with $E=-111.882329$ Ha. A direct search gives the same energy. The lowering from $\theta=0$ is 0.636 mHa, or 0.0173 eV, with the other two angles held fixed.

Its size follows from the local curvature. From (1),

$$E''(0)=-2\sum_{m=1}^4m^2\,\mathrm{Re}\,c_m\simeq2236\ \text{mHa/rad}^2.$$

The quadratic estimate of the displacement is $53.4/2236=0.0239$ rad, and that of the lowering is $53.4^2/(2\times2236)=0.638$ mHa. The starting angle already lay near the bottom of the well.

## 8. What errors do to this example

**Wrong degree.** Seven nodes give a largest error of 50.8 mHa on the grid, consistent with the bound $4|c_4|=51.0$ mHa from (7). If instead both orbital rotations share one angle, the degree is $4+4=8$. Seventeen energies recover that curve, while nine leave an error that reaches about 116 mHa.

**Sampling noise.** Choose $\sigma=1$ mHa for each energy. The reconstructed energy then has error 1 mHa at every angle, and by (6) the slope error is $\sqrt{20/3}=2.58$ mHa/rad. The lowering of 0.636 mHa is smaller than the energy error, yet the position of the minimum is well determined. To leading order, a slope error $\delta$ displaces it by $\delta/E''$, about $2.58/2236=0.0012$ rad. The mean energy penalty is $2.58^2/(2\times2236)\simeq0.0015$ mHa, provided that noise does not select the other well. That well, at $\theta=3.148$ rad, lies 16.2 mHa higher, far outside a noise of 1 mHa.

Nine nodes crowded into half the circle, at $0^\circ,20^\circ,\ldots,160^\circ$, still determine exact data uniquely. Their largest noise amplification over the full circle is about 1800, which would turn 1 mHa into 1.8 Ha.

**A real processor.** The standard deviation of $H$ in the state at $\theta=0$ is 0.658 Ha. Even an ideal projective measurement of $H$ itself would need $(0.658/0.001)^2\simeq4.3\times10^5$ repetitions for that one energy. Over the nine nodes the standard deviation ranges from 0.353 to 0.925 Ha, so an equal $\sigma$ at all nodes requires unequal numbers of repetitions. Calibration is a separate matter. Suppose that every requested angle is exceeded by 1 percent, a chosen value and not a device measurement. The frequencies in the requested angle are then multiples of 1.01, and for requested angles from $0$ to $2\pi$ the nine-point curve departs by up to 9.5 mHa from the energy actually produced at the requested angle. The produced energy is no longer $2\pi$-periodic, so the range matters: with the same nodes, the departure for requested angles from $-\pi$ to $\pi$ reaches about 72 mHa. If the factor is known, requesting $\theta_k/1.01$ restores the correct nodes. Noise channels independent of $\theta$, placed before or after an otherwise ideal gate, do not raise the degree, since they change only the input density matrix or the effective observable. The samples then reconstruct the noisy energy, not the noiseless one.

## 9. Sweeping all three angles

The gates have degrees 2, 4 and 4, so one sweep by the general rule, without reuse, costs $5+9+9=23$ energies. The pair gate acts directly on the RHF determinant and could do with three, as in Section 4. The second gate meets a full first and an empty third $b_2$ orbital, so each spin contributes only eigenvalues $\pm1$; its curve has only the frequencies 0, 2 and 4, and five energies would do. The general rule is kept here. Starting from the angles above, the noiseless energy changes as follows:

- start: −111.881693 Ha;
- after one sweep: −112.403777 Ha;
- after two sweeps: −112.403785 Ha, unchanged after eight to the printed digits.

The first sweep gains 522 mHa, far more than the 0.636 mHa available from the third angle alone. The start was poor: it lay well above the RHF energy of −112.352407 Ha. The final energy is 51.4 mHa below RHF, but 15.6 mHa above full diagonalization in the same active space, −112.419348 Ha. The pair gate alone, optimized with both orbital rotations at zero, already gives 51.4 mHa below RHF, so the rotations mainly undo the chosen start. The sweeps have settled; this does not prove that no better set of three angles exists.

Full diagonalization here is not an exact molecular energy. It omits correlation outside the active space and inherits the small basis. Changing the basis to cc-pVDZ lowers the RHF energy alone by 1.52 Ha at the same geometry. The energy differences move as well: with the lowest empty orbitals of the same symmetries taken as active, the optimized circuit lies 20.5 instead of 51.4 mHa below RHF and 5.0 instead of 15.6 mHa above full diagonalization, the lowering along the third angle is 0.573 instead of 0.636 mHa, and the spread of $H$ is 0.507 instead of 0.658 Ha. Reconstruction removes interpolation error along a gate angle; it does not repair the circuit, the active space or the basis. The full numerical output follows these notes.

## Table of computed values

```
C-O and C-H lengths: 1.20, 1.10 angstrom
H-C-H angle: 120 degrees
active determinants: 100
RHF/STO-3G energy: -112.352407 Ha
full active-space energy: -112.419348 Ha
fixed pair and first-rotation angles: -0.20, 0.50 rad
gate degrees r (pair, first, scanned): [2, 4, 4]
sample at 0.000000 rad: -111.88169335 Ha
sample at 0.698132 rad: -111.35544463 Ha
sample at 1.396263 rad: -110.22127127 Ha
sample at 2.094395 rad: -110.37899260 Ha
sample at 2.792527 rad: -111.64191241 Ha
sample at 3.490659 rad: -111.69699917 Ha
sample at 4.188790 rad: -110.96615033 Ha
sample at 4.886922 rad: -110.78492922 Ha
sample at 5.585054 rad: -111.40606066 Ha
mean energy c_0: -111.14816152 Ha
c_1 real, imaginary: -40.19244, -123.88493 mHa
c_2 real, imaginary: -366.76530, 33.47480 mHa
c_3 real, imaginary: 36.27471, 44.06676 mHa
c_4 real, imaginary: 3.91712, -12.13811 mHa
largest reconstruction error on grid: 2.5e-12 Ha
largest difference from integral rotation: 2.0e-13 Ha
slope at zero from samples: -53.42498 mHa/rad
slope at zero from state: -53.42498 mHa/rad
stationary angles in one period: 4
global-minimum angle: 0.023754 rad
global-minimum energy: -111.88232908 Ha
direct-search minimum energy: -111.88232908 Ha
lowering from zero angle: 0.6357 mHa = 0.01730 eV
seven-node largest aliasing error: 50.8249 mHa
shared-angle degree and samples: 8, 17
shared-angle error with 9 samples: 115.7187 mHa
toy energy at 8 points, largest elsewhere: 9.2e-17, 1.000 (dimensionless)
chosen sample standard deviation: 1.00 mHa
reconstructed-energy standard deviation: 1.000 mHa
slope standard deviation: 2.582 mHa/rad
largest noise gain, nodes crowded into half circle: 1812.49
spread of H at zero angle: 0.65776 Ha
ideal H-measurement shots at zero angle: 432654
chosen over-rotation: 1.0 percent
largest over-rotation error: 9.455 mHa
energy evaluations per three-gate sweep: 23
energy after 0 sweeps: -111.88169335 Ha
energy after 1 sweeps: -112.40377710 Ha
energy after 2 sweeps: -112.40378455 Ha
energy after 8 sweeps: -112.40378455 Ha
final energy above full active space: 15.5639 mHa
RHF change, cc-pVDZ minus STO-3G: -1.52378 Ha
```
